# Dipole and quadrupole subtraction for interpolating electron–phonon vertices in insulators: a program that tests the result

```python
# Long-range electron-phonon vertex of an insulator (Hartree atomic units).
# Claim: for displacement u_{l,kappa,alpha} ~ exp(iq.R_l), as q -> 0,
#  g_mn = gbar_mn(0) + 4pi exp(-iq.tau)/(Omega q.eps.q) *
#         { [i q.Z + qqQ/2] delta_mn - (q.Z) q.(A+U)_mn } + O(q)
# Z Born charge, Q dynamical quadrupole, eps dielectric tensor, A Berry connection,
# U = dV_Hxc/dE, gbar = vertex with the G=0 electrostatic potential removed.
# Exact form: dV = dVbar + phi L e0, phi = -4pi rhobar/(q^2 - 4pi chibar_00).
# Part 1: plane-wave response (Appelbaum-Hamann local pseudopotential, LDA exchange)
#   for Si and a model zincblende; full dielectric-matrix solution versus formula.
# Part 2: simple-cubic model for real-space tails and Fourier interpolation errors.
import numpy as np
from scipy import constants as sc

HA_MEV = sc.physical_constants['Hartree energy in eV'][0]*1e3
BOHR_A = sc.physical_constants['Bohr radius'][0]*1e10
AMU = sc.atomic_mass/sc.m_e
PI = np.pi
ALAT = 10.26; OM = ALAT**3/4; B = 2*PI/ALAT
ALPHA, V1, V2, ECUT, NF = 0.6102, 3.042, -1.372, 3.0, 24
TAU = np.array([[1., 1, 1], [-1., -1, -1]])*ALAT/8
r = range(-6, 7)
GI = np.array(sorted([(h, k, l) for h in r for k in r for l in r
                      if h % 2 == k % 2 == l % 2 and h*h+k*k+l*l <= 36],
                     key=lambda g: g[0]**2+g[1]**2+g[2]**2))
NG = len(GI); GC = GI*B; G2 = (GC**2).sum(1)
ENC = GI @ np.array([1089, 33, 1]); OFF = 16*1123
LOOK = np.full(2*OFF+1, NG); LOOK[ENC+OFF] = np.arange(NG)

def fft_index(g):
    n1 = (g[..., 1]+g[..., 2])//2 % NF
    n2 = (g[..., 0]+g[..., 2])//2 % NF
    n3 = (g[..., 0]+g[..., 1])//2 % NF
    return (n1*NF+n2)*NF+n3
FI = fft_index(GI); FD = fft_index(GI[:, None, :]-GI[None, :, :])

def table(k):
    sel = 0.5*B*B*((k+GI)**2).sum(1) < ECUT
    e = ENC[sel]; nb = len(e)
    look = np.full(2*OFF+1, nb); look[e+OFF] = np.arange(nb)
    return (k+GI[sel])*B, LOOK[e[:, None]-e[None, :]+OFF], look[e[None, :]-ENC[:, None]+OFF]

def mesh(n):
    yz = np.arange(-2*n+1, 2*n, 2)/(2*n)
    return [table(np.array([x, y, z])) for x in yz[yz > 0] for y in yz for z in yz]

def bands(V, tab, dk):
    return np.linalg.eigh(np.append(V, 0)[tab[1]] + np.diag(0.5*((tab[0]+dk)**2).sum(1)))

def shifted(c, tab):
    return np.vstack([c[:, :4].conj(), np.zeros((1, 4))]).T[:, tab[2]]

def ion_factor(z, k2):
    """pseudopotential form factor; at index 0 the point-charge part -4pi z/k2 is removed"""
    x = k2/(4*ALPHA); s = np.where(k2 > 0, k2, 1.0)
    coul = -4*PI*z*np.exp(-x)/s
    coul[0] = -4*PI*z*np.expm1(-x[0])/s[0]
    return coul + np.exp(-x)*(PI/ALPHA)**1.5*(V1+V2/ALPHA*(1.5-x))

def to_grid(n):
    a = np.zeros(NF**3, complex); a[FI] = n
    return np.fft.ifftn(a.reshape(NF, NF, NF)).real*NF**3

def hxc(n):
    vx = np.fft.fftn(-np.cbrt(3*to_grid(n)/PI)).ravel()[FI]/NF**3
    return vx + np.where(G2 > 0, 4*PI*n/np.where(G2 > 0, G2, 1), 0)

def scf(z, tabs):
    ph = np.exp(-1j*GC @ TAU.T)
    vion = sum(ion_factor(z[i], G2)*ph[:, i] for i in range(2))/OM; vion[0] = 0
    V = vion + hxc(np.exp(-G2)*(ph @ np.array(z))/OM)
    hv, hr = [], []
    for it in range(80):
        if z[0] == z[1]:
            V = V.real
        n = np.zeros(NG, complex); top, bot = -9., 9.
        for t in tabs:
            e, c = bands(V, t, 0.0)
            n += np.einsum('vgb,bv->g', shifted(c, t), c[:, :4])
            top, bot = max(top, e[3]), min(bot, e[4])
        n *= 2/(len(tabs)*OM)
        R = vion + hxc(n) - V
        if abs(R).max() < 1e-10:
            break
        hv, hr = (hv+[V])[-8:], (hr+[R])[-8:]
        if len(hv) > 1:
            dR = np.array(hr[:-1]).T-R[:, None]; dV = np.array(hv[:-1]).T-V[:, None]
            th = np.linalg.lstsq(np.vstack([dR.real, dR.imag]), -np.r_[R.real, R.imag], rcond=None)[0]
            V, R = V+dV @ th, R+dR @ th
        V = V+0.7*R
    assert it < 79 and bot > top
    nr = to_grid(n)
    assert nr.min() > 0
    fx = np.fft.fftn(-np.cbrt(3*nr/PI)/(3*nr)).ravel()[FD]/NF**3
    return dict(z=z, V=V, fx=fx)

def response(s, tabs, q):
    zero = not q.any()
    chi = 0; wing = 0; head = 0; esum = 0
    for t in tabs:
        em, cm = bands(s['V'], t, -q/2)
        ep, cp = (em, cm) if zero else bands(s['V'], t, q/2)
        M = (shifted(cm, t) @ cp[:, 4:]).transpose(1, 0, 2).reshape(NG, -1)
        w = 1/(em[:4, None]-ep[None, 4:]).ravel()
        Mw = M*w
        chi = chi + Mw @ M.conj().T
        esum += em[:4].sum()+ep[:4].sum()
        if zero:
            dM = -np.array([(cm[:, :4].conj().T*t[0][:, a]) @ cp[:, 4:] for a in range(3)]).reshape(3, -1)*w
            wing = wing + Mw @ dM.conj().T; head = head + (dM*w) @ dM.conj().T
    pref = 4/(len(tabs)*OM); chi = chi*pref
    K = GC+q; k2 = (K**2).sum(1)
    vc = 4*PI/np.where(k2 > 0, k2, 1); v0 = vc[0]; vc[0] = 0
    Kbar = s['fx']+np.diag(vc)
    ext = np.array([-1j*K[:, a]*ion_factor(s['z'][i], k2)*np.exp(-1j*K @ TAU[i])/OM
                    for i in range(2) for a in range(3)]).T
    e0 = np.eye(NG)[:, :1]; E = np.eye(NG)-Kbar @ chi
    sol = np.linalg.solve(E, np.hstack([ext, e0]))
    out = dict(q=q, bar=sol[:, :6], esum=esum/len(tabs))
    if zero:
        W = wing*pref; iU = np.linalg.solve(E, Kbar @ W)
        out['U'] = iU/1j
        out['eps'] = (np.eye(3)-4*PI*(head*pref+W.conj().T @ iU)).real
        out['Z'] = (np.hstack([zz*np.eye(3) for zz in s['z']])-1j*OM*W.conj().T @ out['bar']).real
        return out
    phase = np.repeat(np.exp(-1j*TAU @ q), 3)
    rion = -1j*np.tile(q, 2)*np.repeat(s['z'], 3)*phase/OM
    rho = rion-chi[0] @ sol[:, :6]
    q2e = k2[0]-4*PI*(chi[0] @ sol[:, 6]).real
    Kf = Kbar.copy(); Kf[0, 0] += v0
    xf = ext.copy(); xf[0] -= v0*rion
    S = np.ones(NG); S[0] = 1/np.sqrt(k2[0])
    full = S[:, None]*np.linalg.solve((np.eye(NG)-Kf @ chi)*S[None, :]/S[:, None], xf/S[:, None])
    split = sol[:, :6]+np.outer(sol[:, 6], -4*PI*rho/q2e)
    assert abs(split-full).max() < 1e-7*abs(full).max() and abs(split-full)[1:].max() < 1e-7
    out.update(full=full, mom=OM*rho/phase, epsL=q2e/k2[0], phase=phase)
    return out

def vertex(s, tab, q, pots, nb):
    e0, c0 = bands(s['V'], tab, 0.0); c1 = bands(s['V'], tab, q)[1][:, nb].astype(complex)
    c0 = c0[:, nb]
    ov = (c0.conj()*c1).sum(0); c1 = c1*ov.conj()/abs(ov)
    pad = np.vstack([pots, np.zeros((1, pots.shape[1]))])
    g = np.array([c1.conj().T @ pad[tab[1], j] @ c0 for j in range(pots.shape[1])])
    de = e0[nb][None, :]-e0[nb][:, None]; np.fill_diagonal(de, np.inf)
    A = np.array([1j*((c0.conj().T*tab[0][:, a]) @ c0)/de for a in range(3)])
    return g, A

pairs = lambda v: np.array([v[1]*v[2], v[0]*v[2], v[0]*v[1]])
unit = lambda *v: np.array(v, float)/np.linalg.norm(v)
quad = lambda o: -o['mom'].real[[0, 3]]/(o['q'][1]*o['q'][2])
QS = 1e-4; Q0 = np.zeros(3); T32 = mesh(2)
KGEN = table(np.array([0.7, 0.2, 0.1])); KDEL = table(np.array([0.85, 0., 0.]))
print(f"a = {ALAT} bohr, Omega = {OM:.3f} bohr^3, Ecut = {ECUT} Ha, nG = {NG}, q = {QS:.0e} 1/bohr")
print(f"pseudopotential alpha, v1, v2 = {ALPHA}, {V1}, {V2} a.u.; 4pi/Omega = {4*PI/OM:.5f} 1/bohr^3")

def common(name, z):
    s = scf(z, T32); o0 = response(s, T32, Q0); o1 = response(s, T32, QS*unit(0, 1, 1))
    rigid = -1j*GC[:, 0]*s['V']
    dev = abs(o0['bar'][:, 0]+o0['bar'][:, 3]-rigid).max()/abs(rigid).max()
    assert dev < 2e-4                       # limited by aliasing on the exchange grid
    eps = o0['eps'][0, 0]; Z = o0['Z'][0, [0, 3]]
    assert abs(o0['eps']-eps*np.eye(3)).max() < 1e-6
    assert abs(o0['Z']-np.hstack([x*np.eye(3) for x in Z])).max() < 1e-6
    assert abs(o1['epsL']/eps-1) < 1e-4
    assert abs(-o1['mom'].imag[[1, 4]]/o1['q'][1]-Z).max() < 1e-4
    curv = 2*(o1['esum']-o0['esum'])/(QS/2)**2
    assert abs(Z.sum()-curv) < 2e-3
    Q = quad(o1)
    print(f"[{name}, 32 k] ion charges {z[0]}, {z[1]} e; rigid-shift rel. error {dev:.1e}")
    print(f"  eps k.p = {eps:.4f}, eps finite q = {o1['epsL']:.4f}")
    print(f"  Z1, Z2 = {Z[0]:.4f}, {Z[1]:.4f} e; sum {Z.sum():.4f}, band curvature {curv:.4f}")
    print(f"  Q1, Q2 = {Q[0]:.4f}, {Q[1]:.4f} e bohr")
    return s, o0, o1, eps, Z, Q

# silicon: optical pattern u1 = -u2
si, o0, o1, eps, Z, Q = common('Si', (4.0, 4.0))
assert abs(Z[0]-Z[1]) < 1e-6 and abs(Q[0]+Q[1]) < 1e-4 and abs(Q[0]) > 1
amp = 4*PI*(Q[0]-Q[1])/(OM*eps)
print(f"  4pi(Q1-Q2)/(Omega eps) = {amp:.5f} Ha/bohr")
optical = lambda g, ph: g[:3, 0, 0]/ph[0]-g[3:, 0, 0]/ph[3]
gbar = [optical(vertex(si, t, Q0, o0['bar'], [4])[0], np.ones(6)) for t in (KGEN, KDEL)]
assert abs(gbar[1]).max() < 1e-7 and abs(gbar[0]).max() > 1e-3
print(f"  |gbar(0)| band 5: k=(.7,.2,.1) {np.linalg.norm(gbar[0]):.5f}, k=(.85,0,0) {np.linalg.norm(gbar[1]):.1e} Ha/bohr")
for d in [(0, 1, 1), (1, 0, 0), (1, 1, 1), (1, 2, 3)]:
    n = unit(*d); o = o1 if d == (0, 1, 1) else response(si, T32, QS*n)
    assert abs(-o['mom'].real/QS**2-np.r_[Q[0]*pairs(n), Q[1]*pairs(n)]).max() < 1e-3
    for t, g0 in zip((KGEN, KDEL), gbar):
        g = optical(vertex(si, t, QS*n, o['full'], [4])[0], o['phase'])
        assert abs(g-g0-amp*pairs(n)).max() < 2e-4
    print(f"  q||{d} Delta band g_xyz full {np.round(g.real, 5)+0.0} formula {np.round(amp*pairs(n), 5)+0.0} Ha/bohr")
o4 = response(si, mesh(4), QS*unit(0, 1, 1)); Q4 = quad(o4); e4 = o4['epsL']
assert abs(Q4.sum()) < 1e-4
print(f"[Si, 256 k] eps = {e4:.4f}, Z = {-o4['mom'].imag[1]/o4['q'][1]:.4f} e, Q1 = {Q4[0]:.4f} e bohr")
amp4 = 4*PI*(Q4[0]-Q4[1])/(OM*e4); n = unit(1, 1, 1)
MASS, HW = 28.0, 60.0
x0 = 1/np.sqrt(2*MASS*AMU*HW/HA_MEV); ang = n @ pairs(n); Dlo = abs(amp4)*ang/np.sqrt(2)
print(f"  4pi(Q1-Q2)/(Omega eps) = {amp4:.5f} Ha/bohr, LO[111] angular factor {ang:.5f}")
print(f"  M = {MASS} u, hw = {HW} meV, (2 M w)^-1/2 = {x0:.5f} bohr")
print(f"  D_LO[111] = {Dlo:.5f} Ha/bohr = {Dlo*HA_MEV/1e3/BOHR_A:.3f} eV/A, |g| = {Dlo*x0*HA_MEV:.2f} meV")
mu, wm = np.polynomial.legendre.leggauss(8); phi = 2*PI*np.arange(16)/16; st = np.sqrt(1-mu**2)
dirs = [np.outer(st, np.cos(phi)), np.outer(st, np.sin(phi)), np.outer(mu, 1+0*phi)]
avg = wm @ (pairs(dirs)**2).sum(0).mean(1)/2
assert abs(avg-0.2) < 1e-12
print(f"  sphere average {avg:.5f}; rms |g| summed over 3 optical modes {abs(amp4)*np.sqrt(avg/2)*x0*HA_MEV:.2f} meV")

# polar model
zb, o0, o1, eps, Z, Q = common('zincblende model', (4.5, 3.5))
NB = [0, 1, 4]; n = unit(1, 2, 3); one = np.eye(3)
g0, A = vertex(zb, KGEN, Q0, o0['bar'], NB); U = vertex(zb, KGEN, Q0, o0['U'], NB)[0]
res = []
for qq in (QS, 2*QS):
    q = qq*n; o = response(zb, T32, q); g = vertex(zb, KGEN, q, o['full'], NB)[0]
    pre = 4*PI*o['phase']/(OM*eps*qq**2); qZ = np.r_[Z[0]*q, Z[1]*q]
    tD = (pre*1j*qZ)[:, None, None]*one
    tQ = (pre*np.r_[Q[0]*pairs(q), Q[1]*pairs(q)])[:, None, None]*one
    tA = -(pre*qZ)[:, None, None]*np.tensordot(q, A, 1)
    tU = -(pre*qZ)[:, None, None]*np.tensordot(q, U, 1)
    dif = g-g0-tD-tQ-tA-tU; res.append(abs(dif).max())
    if qq == QS:
        drop = [abs(dif+t).max() for t in (tD, tQ, tA, tU)]
assert res[0] < 5e-4 and abs(res[1]/res[0]-2) < 0.3 and min(drop) > 10*res[0]
print(f"  q||(1,2,3), bands 1,2,5: max residual {res[0]:.2e} at q, {res[1]:.2e} at 2q, Ha/bohr")
print(f"  residual without D {drop[0]:.2f}, Q {drop[1]:.5f}, A {drop[2]:.5f}, U {drop[3]:.5f} Ha/bohr")

# simple-cubic one-orbital model, displacement along x
AM, ZM, QM, OCT, EM, LM, SM, SIG2, KAP = 6.5, 2.0, 10.0, 30.0, 10.0, 2.0, 2.0, 1.5, 1.0
CM = 4*PI/AM**3
print(f"[model] a={AM} bohr Z={ZM} e Q={QM} e bohr O={OCT} e bohr^2 eps={EM}; 4pi/Omega={CM:.5f}")
print(f"  screening length {LM} bohr, orbital width {SM} bohr, damping {SIG2} bohr^2, kappa {KAP} 1/bohr")

def model(q):
    """rows: true dipole, quadrupole, octupole; subtracted dipole, quadrupole; metal"""
    out = np.zeros((6, len(q)), complex); m = range(-3, 4)
    for G in [(i, j, l) for i in m for j in m for l in m]:
        K = q+2*PI/AM*np.array(G); k2 = (K**2).sum(1); s = np.where(k2 > 0, k2, 1.0)
        d, u, o = 1j*ZM*K[:, 0], QM*K[:, 1]*K[:, 2], 1j*OCT*K[:, 0]**3
        f = CM*np.exp(-k2*SM**2/2); t = f/(s*(1+(EM-1)/(1+k2*LM**2))); lr = CM*np.exp(-k2*SIG2)/(EM*s)
        out += np.array([d*t, u*t, o*t, d*lr, u*lr, (d+u+o)*f/(k2+KAP**2)])
    return out
COMB = np.array([[1, 1, 1, 0, 0, 0], [1, 1, 1, -1, 0, 0], [1, 1, 1, -1, -1, 0], [0, 0, 0, 0, 0, 1]])
n = unit(1, 2, 2); errs = {}
for N in (11, 21):
    idx = np.rint(np.fft.fftfreq(N)*N)
    I = np.array(np.meshgrid(idx, idx, idx, indexing='ij')).reshape(3, -1).T
    fR = np.fft.ifftn(model(I*2*PI/(N*AM)).reshape(6, N, N, N), axes=(1, 2, 3))
    q = 0.1*2*PI/(N*AM)*n
    errs[N] = abs(COMB @ (fR.reshape(6, -1) @ np.exp(-1j*AM*I @ q)-model(q[None, :])[:, 0]))
    print(f"  N={N} |q|={np.linalg.norm(q):.5f}: error none {errs[N][0]:.4f}, D {errs[N][1]:.5f}, "
          f"D+Q {errs[N][2]:.2e}, metal {errs[N][3]:.0e} Ha/bohr")
expo = np.log(errs[21]/errs[11])[:3]/np.log(21/11); jump = CM*QM*n[1]*n[2]/EM
assert abs(expo-np.array([1, 0, -1])).max() < 0.1
assert abs(errs[21][1]/jump-1) < 0.05 and max(errs[11][3], errs[21][3]) < 1e-8
print(f"  error exponents in N {expo[0]:.3f}, {expo[1]:.3f}, {expo[2]:.3f}; quadrupole jump {jump:.5f} Ha/bohr")
for site in [(1, 2, 2), (2, 3, 3)]:
    x, y, zc = AM*np.array(site); R = AM*np.linalg.norm(site); L = 21*AM
    tail = np.array([-ZM*x/R**3+ZM*4*PI*x/(3*L**3),   # second term: omitted q=0 of the finite grid
                     -3*QM*y*zc/R**5, -OCT*(9*x/R**5-15*x**3/R**7)])/EM
    num = fR[:3, site[0], site[1], site[2]].real
    assert abs(num/tail-1).max() < 0.02               # periodic images of the 21^3 supercell
    print(f"  R={site}a={R:.2f} bohr FFT D,Q,O {num[0]:.3e} {num[1]:.3e} {num[2]:.3e} Ha/bohr")
    print(f"    multipole tails   {tail[0]:.3e} {tail[1]:.3e} {tail[2]:.3e} Ha/bohr")
print("finished without a failed check")
```

It prints:

```
a = 10.26 bohr, Omega = 270.011 bohr^3, Ecut = 3.0 Ha, nG = 259, q = 1e-04 1/bohr
pseudopotential alpha, v1, v2 = 0.6102, 3.042, -1.372 a.u.; 4pi/Omega = 0.04654 1/bohr^3
[Si, 32 k] ion charges 4.0, 4.0 e; rigid-shift rel. error 2.5e-10
  eps k.p = 17.7364, eps finite q = 17.7364
  Z1, Z2 = -0.9292, -0.9292 e; sum -1.8583, band curvature -1.8583
  Q1, Q2 = -23.5149, 23.5149 e bohr
  4pi(Q1-Q2)/(Omega eps) = -0.12341 Ha/bohr
  |gbar(0)| band 5: k=(.7,.2,.1) 0.09013, k=(.85,0,0) 5.3e-16 Ha/bohr
  q||(0, 1, 1) Delta band g_xyz full [-6.17e-02  1.00e-05  1.00e-05] formula [-0.0617  0.      0.    ] Ha/bohr
  q||(1, 0, 0) Delta band g_xyz full [0. 0. 0.] formula [0. 0. 0.] Ha/bohr
  q||(1, 1, 1) Delta band g_xyz full [-0.04114 -0.04113 -0.04113] formula [-0.04114 -0.04114 -0.04114] Ha/bohr
  q||(1, 2, 3) Delta band g_xyz full [-0.05289 -0.02643 -0.01762] formula [-0.05289 -0.02644 -0.01763] Ha/bohr
[Si, 256 k] eps = 11.5717, Z = -0.0501 e, Q1 = -14.1509 e bohr
  4pi(Q1-Q2)/(Omega eps) = -0.11383 Ha/bohr, LO[111] angular factor 0.57735
  M = 28.0 u, hw = 60.0 meV, (2 M w)^-1/2 = 0.06665 bohr
  D_LO[111] = 0.04647 Ha/bohr = 2.390 eV/A, |g| = 84.28 meV
  sphere average 0.20000; rms |g| summed over 3 optical modes 65.29 meV
[zincblende model, 32 k] ion charges 4.5, 3.5 e; rigid-shift rel. error 2.6e-10
  eps k.p = 16.6286, eps finite q = 16.6286
  Z1, Z2 = -1.9244, 0.1667 e; sum -1.7577, band curvature -1.7577
  Q1, Q2 = -19.8374, 23.1628 e bohr
  q||(1,2,3), bands 1,2,5: max residual 2.28e-05 at q, 4.57e-05 at 2q, Ha/bohr
  residual without D 43.18, Q 0.02780, A 0.00406, U 0.00065 Ha/bohr
[model] a=6.5 bohr Z=2.0 e Q=10.0 e bohr O=30.0 e bohr^2 eps=10.0; 4pi/Omega=0.04576
  screening length 2.0 bohr, orbital width 2.0 bohr, damping 1.5 bohr^2, kappa 1.0 1/bohr
  N=11 |q|=0.00879: error none 0.3417, D 0.02011, D+Q 3.53e-04, metal 7e-12 Ha/bohr
  N=21 |q|=0.00460: error none 0.6520, D 0.02011, D+Q 1.85e-04, metal 4e-12 Ha/bohr
  error exponents in N 0.999, -0.000, -1.000; quadrupole jump 0.02034 Ha/bohr
  R=(1, 2, 2)a=19.50 bohr FFT D,Q,O -1.733e-04 -1.797e-04 -5.075e-05 Ha/bohr
    multipole tails   -1.732e-04 -1.798e-04 -5.072e-05 Ha/bohr
  R=(2, 3, 3)a=30.49 bohr FFT D,Q,O -8.810e-05 -4.301e-05 -9.346e-06 Ha/bohr
    multipole tails   -8.747e-05 -4.331e-05 -9.287e-06 Ha/bohr
finished without a failed check
```
